# The Lifshitz tail of a three-dimensional tight-binding binary alloy

## Scaling argument

Consider a binary alloy on a lattice. Species A has the lower site energy and occupies a fraction \(p\) of the sites. Near the lowest possible energy a particle must avoid the other species, B, so it needs a large region of nearly pure A. If this region has radius \(R\), measured in lattice spacings, and the hopping energy is \(t\), confinement costs an energy of order

\[
\varepsilon\sim t/R^2 ,\qquad\text{so}\qquad R\sim (t/\varepsilon)^{1/2}.
\]

The region contains of order \(R^3\) sites, and all of them are A with probability \(p^{\,\text{number of sites}}\). Hence

\[
\ln N(\varepsilon)\sim -|\ln p|\,(t/\varepsilon)^{3/2}.
\]

The 3 in the exponent comes from volume, the 2 from kinetic energy. What needs proof is that no cheaper arrangement, such as a region with some B atoms left in it, changes the power.

## Model and statement

The lattice is simple cubic with spacing \(d\). The Hamiltonian is \(H=K+V\), with

\[
\langle\psi|K|\psi\rangle=t\sum_{\rm bonds}|\psi_i-\psi_j|^2,\qquad t>0 .
\]

Each site has six bonds, so \(K\) has diagonal elements \(6t\) and neighbour elements \(-t\). A plane wave has kinetic energy \(2t\sum_a(1-\cos k_ad)\simeq t k^2d^2\). Equating this to \(\hbar^2k^2/2m\) gives

\[
t=\frac{\hbar^2}{2md^2}.
\]

Independently at each site, \(V=0\) (A) with probability \(p\), and \(V=W>0\) (B) with probability \(q=1-p\), where \(0<p<1\). Since \(K\ge0\) and \(V\ge0\), no level lies below zero. Thus \(\varepsilon\) is measured from the band edge of pure A, not from \(qW\), the edge of a uniform medium with the mean potential.

Let \(N(\varepsilon)\) be the mean number of levels at or below \(\varepsilon\), per site, in a large periodic box. Changing bonds on a surface changes the count by at most a number proportional to the surface area, so the infinite-volume limit does not depend on how the box grows. The statement is that, as \(\varepsilon\to0\),

\[
-C_1\Big(\frac t\varepsilon\Big)^{3/2}[1+o(1)]\le\ln N(\varepsilon)\le -C_2\Big(\frac t\varepsilon\Big)^{3/2}[1+o(1)],
\]

with positive \(C_1,C_2\). This fixes the power; it does not fix one limiting coefficient.

One counting rule serves both bounds. If \(\langle H\rangle\le E\) for every normalized state in a subspace of dimension \(r\), then \(H\) has at least \(r\) levels at or below \(E\). With fewer such levels, the subspace would contain a state orthogonal to all of them, and its mean energy would exceed \(E\).

## Lower bound: clean cubes

Divide the box into cells of side \(L+1\) sites, and in each cell mark a cube of side \(L\). One layer of sites separates neighbouring cubes. If a cube is pure A, use the trial state

\[
\psi=\prod_{a=1}^{3}\sin\frac{\pi x_a}{L+1},\qquad x_a=1,\ldots,L,
\]

set to zero elsewhere. Because \(\sin k(x+1)+\sin k(x-1)=2\cos k\,\sin kx\), each direction contributes \(2t(1-\cos k)\) with \(k=\pi/(L+1)\). The mean energy is

\[
\varepsilon_L=6t\Big[1-\cos\frac{\pi}{L+1}\Big].
\]

Trial states in different cubes do not overlap and no bond joins them, so \(\langle H\rangle=\varepsilon_L\) throughout their span. There is at least one level at or below \(\varepsilon_L\) per clean cube. A cube is clean with probability \(p^{L^3}\), hence

\[
N(\varepsilon)\ge\frac{p^{L^3}}{(L+1)^3}\qquad\text{if }\varepsilon_L\le\varepsilon .
\]

Since \(1-\cos x\le x^2/2\), it suffices that \(L+1\ge\pi\sqrt{3t/\varepsilon}\). The smallest such integer gives \(L\le\pi\sqrt{3t/\varepsilon}\), and

\[
\ln N\ge-3^{3/2}\pi^3|\ln p|\Big(\frac t\varepsilon\Big)^{3/2}-3\ln(L+1).
\]

The last term grows as \(\ln(1/\varepsilon)\), which is negligible beside the first.

## A better shape: the ball

A ball needs fewer A sites. Sample on the lattice the function \(\phi=\sin(\pi r/R)/r\) for \(r<R\), with \(\phi=0\) outside. With \(u=r\phi\), the radial equation is \(-u''=(\pi/R)^2u\). For large \(R\), neighbour differences become derivatives and sums become integrals, with relative errors of order \(1/R\) from the surface and the discretization. Therefore

\[
\varepsilon=\frac{\pi^2t}{R^2}[1+O(1/R)],\qquad
n=\frac{4\pi}{3}R^3\simeq\frac{4\pi^4}{3}\Big(\frac t\varepsilon\Big)^{3/2}.
\]

Placing such balls in separate cells changes \(\ln N\) by a logarithm, so \(C_1=(4\pi^4/3)|\ln p|\) is allowed. Diagonalizing hard-wall lattice balls of radius 8 and 16 gave \(n(\varepsilon/t)^{3/2}\) equal to 0.878 and 0.940 of \(4\pi^4/3\). The deficit halves when the radius doubles, in line with a \(1/R\) error.

If the three hoppings differ, the kinetic energy is \(\int\sum_a t_a(\partial_a\phi)^2\,d^3x\). Put \(x_a=\sqrt{t_a}\,y_a\), which makes it isotropic in \(y\). A ball of radius \(s\) in \(y\) has energy \(\pi^2/s^2\) and real volume \((4\pi/3)s^3\sqrt{t_1t_2t_3}\). In real space this ball is an ellipsoid with semi-axes \(s\sqrt{t_a}\), and in the site count \(t^{3/2}\) becomes \((t_1t_2t_3)^{1/2}\).

## Upper bound: cut the crystal

**Cutting bonds.** Every bond energy is non-negative. Deleting the bonds between cubes of side \(L\) cannot raise any mean energy and so, by the counting rule, cannot reduce the number of levels at or below \(\varepsilon\). One isolated cube has at most \(L^3\) such levels, and none unless its ground level \(E_0\) is at or below \(\varepsilon\). Per site,

\[
N(\varepsilon)\le\frac{1}{L^3}\,L^3\,P(E_0\le\varepsilon)=P(E_0\le\varepsilon).
\]

**Kinetic gap.** In one direction the free-ended modes are \(\cos[\pi m(x-\tfrac12)/L]\). They are even about \(x=\tfrac12\), so the values at 0 and 1 agree and the missing bond would carry no energy. Their energies are \(2t[1-\cos(\pi m/L)]\). The uniform state has zero energy, and for \(L\ge2\) the next level is

\[
\gamma=2t\Big[1-\cos\frac\pi L\Big].
\]

**A few B atoms raise the ground level.** Assume \(W\ge\gamma/3\) and reduce the potential on B sites to \(\gamma/3\). This gives \(H'=K+V'\le H\), with lowest levels \(E_0'\le E_0\) and \(E_1'\ge\gamma\). Let \(f\) be the B fraction of the cube. In the normalized uniform state, \(K\) gives zero, so

\[
\mu\equiv\langle H'\rangle=\frac{f\gamma}{3},\qquad
\langle H'^2\rangle=\langle V'^2\rangle=\frac{\gamma}{3}\mu .
\]

No level lies strictly between \(E_0'\) and \(E_1'\), so \((H'-E_0')(H'-E_1')\ge0\). Its mean value gives

\[
\frac\gamma3\mu-(E_0'+E_1')\mu+E_0'E_1'\ge0 .
\]

Collect the terms in \(E_0'\). As \(\mu\le\gamma/3<E_1'\), division by \(E_1'-\mu>0\) is safe:

\[
E_0'\ge\mu\,\frac{E_1'-\gamma/3}{E_1'-\mu}\ge\mu\Big(1-\frac{\gamma}{3E_1'}\Big)\ge\frac23\mu=\frac{2f\gamma}{9}.
\]

The slightly weaker form \(E_0\ge f\gamma/6\) keeps the numbers round. It forbids a cube full of scattered B atoms from having a very low level.

**Choice of cube.** If \(E_0\le\varepsilon\), then \(f\le6\varepsilon/\gamma\). Take the largest \(L\) for which \(\gamma\ge12\varepsilon/q\); then \(f\le q/2\), half the average B fraction. For small \(\varepsilon\),

\[
\frac{\pi^2t}{L^2}\simeq\frac{12\varepsilon}{q},\qquad L\simeq\pi\sqrt{\frac{qt}{12\varepsilon}} .
\]

Here \(\gamma\to0\), so \(W\ge\gamma/3\) is eventually satisfied for any fixed \(W>0\).

**Probability of a B-poor cube.** Let \(N_B\) be the number of B atoms among \(n=L^3\) sites. For any \(s>0\), the factor \(e^{s(nq/2-N_B)}\) is at least one when \(N_B\le nq/2\), so

\[
P(N_B\le nq/2)\le\left[e^{sq/2}(p+qe^{-s})\right]^n .
\]

Write \(a=q/2\). Setting the derivative of the logarithm to zero gives \(a=qe^{-s}/(p+qe^{-s})\), hence

\[
e^{-s}=\frac{ap}{q(1-a)},\qquad p+qe^{-s}=\frac{p}{1-a}.
\]

Substitution gives \(P\le e^{-nD}\), with

\[
D=\frac q2\ln\frac12+\Big(1-\frac q2\Big)\ln\frac{1-q/2}{p}.
\]

\(D\) is positive because the logarithm of the bracket starts from zero at \(s=0\) with slope \(-q/2\), so its minimum is negative. Therefore

\[
\ln N\le-L^3D\simeq-D\pi^3\Big(\frac q{12}\Big)^{3/2}\Big(\frac t\varepsilon\Big)^{3/2}.
\]

Both bounds have the same power, which proves the statement.

## The one-dimensional case

In a chain, the low-energy region is a run of A sites. With strong walls, a run of \(n\) sites has its lowest level near \(2t\{1-\cos[\pi/(n+1)]\}\). Define \(x\) by \(\varepsilon=2t[1-\cos(\pi/x)]\). A run then needs about \(x\) sites. Because runs have whole lengths, \(N\) falls in steps, by a factor of about \(p\) each time \(x\) grows by one. Since \(x\simeq\pi\sqrt{t/\varepsilon}\), the power becomes \(-1/2\).

This tail can be sampled directly. For 20,000 random chains of 1000 sites, with \(p=0.5\) and \(W=10t\), levels were counted at \(x=7.6\), 10.6 and 13.6, which lie whole steps apart. The two mean slopes of \(\ln N\) were \(-0.703\) and \(-0.701\), against \(\ln p=-0.693\); their sampling errors are about 0.004 and 0.01. This supports the rare-region mechanism; the three-dimensional power rests on the proof above.

## Short-range and long-range order

Atoms in a grown alloy need not be independent. Suppose the probability of A at a site, given all other sites, lies between \(p_-\) and \(p_+\), with \(0<p_-\le p_+<1\). The same limits hold when fewer sites are given, because that probability is an average of the former ones.

Fill a region site by site. The probability that all \(n\) sites are A is at least \(p_-^n\), which replaces \(p^n\) in the lower bound. For the upper bound put \(q_-=1-p_+\). If a site is B with conditional probability \(b\ge q_-\), its factor in the mean of \(e^{-sN_B}\) is

\[
1-b(1-e^{-s})\le1-q_-+q_-e^{-s}.
\]

The earlier calculation then holds with \(q\) replaced by \(q_-\) and \(p\) by \(p_+\). The coefficients change, but the power does not.

A 12-site block (\(2\times2\times3\), open surfaces) shows the direction of the change. Give each arrangement the weight \(\exp(J\sum_{\rm bonds}s_is_j+h\sum_i s_i)\), with \(s=1\) for A and \(-1\) for B, and adjust \(h\) to hold the mean A fraction at 0.2. For \(J=-0.1,0,+0.1\), the logarithm of the probability of an all-A block, per site, is \(-2.059,-1.609,-1.207\). At fixed composition, a preference for unlike neighbours makes this block rarer, and clustering makes it more likely.

Perfect long-range order violates the condition. If every cube of some side \(L_0\) contains a B atom, then \(f\ge1/L_0^3\) in every cube. Choosing \(L_0\) large enough that \(W\ge\gamma/3\), the bound \(E_0\ge f\gamma/6\) leaves a finite interval above zero without states. The Lifshitz tail at the pure-A edge is then absent.

## Walls of finite height

Let a pure-A ball sit in a uniform medium of potential \(U\). For \(\varepsilon<U\), the function \(u=r\phi\) is \(\sin kr\) inside and proportional to \(e^{-\kappa r}\) outside, with \(k^2=\varepsilon/t\) and \(\kappa^2=(U-\varepsilon)/t\). Matching value and slope gives \(k\cot kR=-\kappa\). The lowest solution has \(\pi/2<kR<\pi\). Since \(k^2+\kappa^2=U/t\),

\[
R=\sqrt{\frac t\varepsilon}\left[\pi-\arcsin\sqrt{\frac\varepsilon U}\right].
\]

The number of sites is reduced from the hard-wall value by the factor

\[
\left[1-\frac1\pi\arcsin\sqrt{\frac\varepsilon U}\right]^3\simeq1-\frac3\pi\sqrt{\frac\varepsilon U}.
\]

The correction vanishes at the edge, but slowly. A bound level requires \(R>(\pi/2)\sqrt{t/U}\), the value at which \(\varepsilon\) reaches \(U\).

For a ball in an average alloy, \(U=qW\) is a mean-medium estimate. The ground level is the minimum of mean energies that are linear in the potential, so it is a concave function of the potential. Averaged over random surroundings, it lies at or below the mean-medium level.

## Example: holes in indium gallium nitride

Take rough one-band parameters: indium fraction \(p=0.2\), \(d=0.28\) nm, hole mass 1.5 electron masses and \(W=0.6\) eV. Indium is species A because it offers holes the lower energy; hole energy is counted downward on the electron scale. Then \(t=0.324\) eV, \(|\ln p|=1.609\) and \(qW=0.480\) eV. The ball gives \(C_1=209\), the cutting argument \(C_2=0.204\). This wide gap shows how little the proof says about the coefficient.

At \(\varepsilon=10\) meV the clean cube has side 30. Its cost is \(30^3\times1.609\), plus the small logarithm. The free cube has side 4 and gives \(4^3\times0.3819=24.4\). Thus

\[
-4.35\times10^4\le\ln N\le-24.4 .
\]

At 100 meV the hard-wall ball has radius \(\pi\sqrt{0.324/0.1}\,d=1.58\) nm and 757 sites, so \(\ln N\approx-757\times1.609\approx-1.22\times10^3\). Finite walls of height 0.480 eV change the estimate to \(-746\) for a pure ball with a sharp edge. Letting the A fraction vary smoothly with radius, at the same level, changes it to about \(-700\). Either value is still far below anything a sample could contain.

One cubic centimetre has \(4.56\times10^{22}\) cation sites, whose logarithm is 52.2. The expected number of pure balls of \(n\) sites is one when

\[
n=\frac{52.17}{1.609}=32.4,\qquad R=0.554\ \text{nm}.
\]

The hard-wall formula would put the level at 0.817 eV, above \(W\) itself, so it does not apply. With finite walls the level is 0.362 eV, or 0.118 eV below the mean edge. Here \(\varepsilon/U\) is about three quarters, far from the limit in which the law holds. In this model the asymptotic tail lies beyond the reach of a cubic centimetre.

A larger ball with A fraction \(c<1\) might do better. Repeating the probability estimate with B fraction \(1-c\) gives a cost per site of \(c\ln(c/p)+(1-c)\ln[(1-c)/q]\). With potential \((1-c)W\) inside, the best uniform ball has \(c=0.96\), with 37.6 sites and a level at 0.359 eV. The gain of 3 meV is smaller than the error of the continuum ball: for 33 sites in the mean medium, the continuum gives 0.359 eV and the lattice 0.341 eV. The calculation cannot decide between the two, and neither is the best arrangement. If the A fraction may vary smoothly from site to site, at the same probability cost as the pure 33-site ball, the lattice level in the mean medium falls from 0.341 to about 0.323 eV.

With random surroundings in a \(17^3\)-site box, eight samples put the level of the 33-site ball at 0.329 eV on average, with a standard deviation of 0.006 eV; sixteen other samples in the same box give 0.325 eV and 0.010 eV, so the third digit is not settled. Without the inserted ball, the lowest level averages 0.424 eV in this box. It falls as the box grows, from about 0.427 eV at side 13 to about 0.420 eV at side 33. Most of this lowering from 0.480 eV is not a rare-region effect. To second order, disorder shifts the whole band edge down by \(0.2527\,pqW^2/t=0.045\) eV, where 0.2527 is the average of \(t/K\) over plane waves. Higher orders are not small here: the single-site third-order term lowers the edge by a further 0.013 eV, and the coherent-potential approximation puts it at 0.422 eV. Measured from the lowest level without a ball, the inserted ball is bound by 0.09 to 0.10 eV, depending on the box and the samples. States near the shifted edge should not be fitted with the \(-3/2\) law on the strength of the present derivation.

**Comparison with the real alloy.** These parameters are meant for an indium fraction of the kind used in visible light emitters, but wurtzite nitrides have a hexagonal cation lattice and several coupled valence bands. A field of 1 MV/cm drops 0.111 eV across the pure ball, about as much as its binding of 0.118 eV. For a misfit of 0.1 and a deformation potential of 1 eV, squeezing the ball fully to the mean lattice size shifts the potential inside it by at most \(3\times0.8\times0.1\times1=0.24\) eV; a matrix that yields gives less. The level moves less than the potential, because part of the state lies outside the ball. For the 33-site lattice ball in the mean medium, bound by 0.139 eV, raising the inside potential by 0.24 eV lifts the level by 0.13 eV, and lowering it by as much lowers the level by 0.19 eV. Strain can therefore matter as much as the binding itself. The field drop is not itself a level shift: measured from the potential at the ball's centre, a uniform field gives a symmetric ball no shift to first order. For the 33-site lattice ball in the mean medium, the second-order shift is only about \(-4\) meV. The field also lets the hole tunnel out, which gives the level a finite width. Thermal energy at 300 K is 0.026 eV. Masses of 1.2, 1.2 and 2.0 electron masses multiply the leading \(\ln N\) by 1.08, but this mild case does not bound the effect. The top valence bands of wurtzite nitrides have a light in-plane direction. One-band masses of about 0.14, 2.0 and 1.9, as one literature parameter set for GaN gives without spin-orbit coupling, multiply the leading \(\ln N\) by 2.6 and reduce the binding of the 33-site ball in the mean medium from 0.139 eV to about 0.01 eV. Species-dependent hopping and valence-band mixing are omitted and have not been sized. The levels above are therefore model estimates, not predictions for a particular layer. The numerical output follows.

## Numbers as computed

```
A fraction p = 0.20, site spacing = 0.28 nm
hole mass = 1.50 m_e, W = 0.60 eV
hopping t = 0.3240 eV, mean alloy edge qW = 0.480 eV
|ln p| = 1.6094, rate D = 0.3819
C1 cube = 259.3
C1 ball = 209.0
C2 = 0.2038
Proved bounds at finite energy:
 eps 1 meV: clean side 97, free side 14
  -1.469e+06 <= ln N <= -1048
 eps 10 meV: clean side 30, free side 4
  -4.347e+04 <= ln N <= -24.44
Ball estimates: eps meV, hard R nm, sites, ln N hard, ln N soft
 10  5.007  23950  -38547  -33457
 50  2.239  2142  -3448  -2475
 100  1.583  757  -1219  -746
sites in 1 cm3 = 4.555e+22, ln = 52.17
largest pure ball = 32.4 sites, R = 0.554 nm
its hard-wall level = 0.817 eV
its finite-wall level = 0.362 eV
best enriched ball: A fraction 0.96, 37.6 sites
 its level = 0.359 eV
lattice ball = 33 sites, box = 17^3, 8 samples
 continuum, mean medium: 0.359 eV
 lattice, mean medium: 0.341 eV
 lattice, random medium: 0.329 eV (spread 0.006)
 random alloy, no ball: 0.424 eV (spread 0.004)
kT at 300 K = 0.0259 eV
1 MV/cm across pure ball: 0.111 eV
misfit 0.10, deformation potential 1.0 eV
 rigid-matrix strain shift <= 0.240 eV
masses 1.2,1.2,2.0 m_e: ln N times 1.083
Order: coupling/kT, p_low, p_high, ln P(all A)/site
 -0.1  0.068  0.267  -2.059
 +0.0  0.200  0.200  -1.609
 +0.1  0.140  0.447  -1.207
chain slopes = -0.703, -0.701; ln p = -0.693
ball cost/limit, R=8,16: 0.878, 0.940
ellipsoid cost/limit = 0.936
smallest E0/(f gap/6) = 1.691
```
